**Static polarizability of two-dimensional hydrogen: 21/128**

The program treats the ground state of H₀ = −∇²/2 − 1/r in the plane, perturbed by the energy Fx, in effective atomic units (length a*, energy Ha*). The polarizability α is defined by E(F) = −2 − αF²/2 + O(F⁴). The program asserts symbolically that ψ₁ = −(3/16 + r/4)xψ₀ solves the Sternheimer equation and that exact integration gives α = 21/128. It also asserts that a matrix Sternheimer solution, finite-field energies and dipoles, and a sum over discrete and continuum states agree with this value within stated tolerances. The output shows that the continuum supplies 48 % of α. For a polarizable sheet of screening length ρ, the program asserts the real-space form of the Rytova–Keldysh attraction and the small-ρ energy rise of 16ρ, the latter within 10 % at ρ = 0.001 a*. With rough values for WSe₂ in hexagonal boron nitride, α rises from 8.65 meV/(MV/cm)² in the Coulomb model to 225 meV/(MV/cm)² with sheet screening.

## Check in Python

```python
# Result under test: the ground state of two-dimensional hydrogen,
#   H0 = -laplacian/2 - 1/r,  E0 = -2,  psi0 = sqrt(8/pi) exp(-2 r),
# has the first-order response psi1 = -(3/16 + r/4) x psi0 to the energy F x,
# and the static polarizability alpha = 21/128, where E(F) = E0 - alpha F^2/2 + ...
# Effective atomic units: length a* = kappa a_B/mu, energy Ha* = Ha mu/kappa^2,
# with mu the reduced mass (electron masses) and kappa the surrounding dielectric constant.
# rho is the screening length of a polarizable sheet divided by kappa, in units of a*.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve
from scipy.special import eval_genlaguerre, gammaln, struve, y0

ALPHA = 21 / 128

# ---------- symbolic check of the response function and of the energy ----------
X, Y, R = sp.symbols("x y r", positive=True)
dist = sp.sqrt(X**2 + Y**2)
psi0 = sp.sqrt(8 / sp.pi) * sp.exp(-2 * dist)
psi1 = -(sp.Rational(3, 16) + dist / 4) * X * psi0


def h_minus_e0(psi):
    return -(sp.diff(psi, X, 2) + sp.diff(psi, Y, 2)) / 2 - psi / dist + 2 * psi


assert sp.simplify(h_minus_e0(psi0) / psi0) == 0
assert sp.simplify((h_minus_e0(psi1) + X * psi0) / psi0) == 0


def moment(n):
    return sp.integrate(16 * R**(n + 1) * sp.exp(-4 * R), (R, 0, sp.oo))


assert moment(0) == 1
second_order = -(sp.Rational(3, 16) * moment(2) + moment(3) / 4) / 2
assert -2 * second_order == sp.Rational(21, 128)

# ---------- radial basis and quadrature (r = s^2 resolves the origin) ----------
nodes, weights = np.polynomial.legendre.leggauss(500)
s_max = np.sqrt(80.0)
s = 0.5 * s_max * (nodes + 1)
r = s**2
w = 0.5 * s_max * weights * 2 * s * r      # includes the area factor r dr


def radial_basis(m, beta, size):
    values, slopes = [], []
    for n in range(size):
        scale = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * m + 1)))
        front = scale * (2 * beta)**(m + 0.5) * r**m * np.exp(-beta * r)
        lag = eval_genlaguerre(n, 2 * m, 2 * beta * r)
        dlag = -eval_genlaguerre(n - 1, 2 * m + 1, 2 * beta * r) if n else 0 * r
        values.append(front * lag)
        slopes.append(front * ((m / r - beta) * lag + 2 * beta * dlag))
    return np.array(values), np.array(slopes)


def coulomb(dist_):
    return -1 / dist_


def sheet(rho):
    # Rytova-Keldysh attraction in effective atomic units
    return lambda d: -np.pi / (2 * rho) * (struve(0, d / rho) - y0(d / rho))


def build(potential, beta, size, m_max):
    v = potential(r)
    basis = [radial_basis(m, beta, size) for m in range(m_max + 1)]
    overlap = [(u * w) @ u.T for u, du in basis]
    ham = [0.5 * (du * w) @ du.T + (u * (w * (v + m**2 / (2 * r**2)))) @ u.T
           for m, (u, du) in enumerate(basis)]
    dipole = [(1 / np.sqrt(2) if m == 0 else 0.5)
              * (basis[m][0] * (w * r)) @ basis[m + 1][0].T for m in range(m_max)]
    r_squared = (basis[0][0] * (w * r**2)) @ basis[0][0].T
    return overlap, ham, dipole, r_squared


def linear_response(potential, beta, size=24):
    overlap, ham, dipole, r_squared = build(potential, beta, size, 1)
    levels, vectors = eigh(ham[0], overlap[0])
    e0, c0 = levels[0], vectors[:, 0]
    c1 = solve(ham[1] - e0 * overlap[1], -dipole[0].T @ c0)
    p_level = eigh(ham[1], overlap[1], eigvals_only=True)[0]
    return e0, -2 * c0 @ dipole[0] @ c1, c0 @ r_squared @ c0, p_level


def field_solver(potential, beta, size=16, m_max=5):
    overlap, ham, dipole, _ = build(potential, beta, size, m_max)
    total = size * (m_max + 1)
    s_all, h_all, x_all = (np.zeros((total, total)) for _ in range(3))
    for m in range(m_max + 1):
        a = slice(m * size, (m + 1) * size)
        s_all[a, a], h_all[a, a] = overlap[m], ham[m]
        if m < m_max:
            b = slice((m + 1) * size, (m + 2) * size)
            x_all[a, b], x_all[b, a] = dipole[m], dipole[m].T
    levels, vectors = eigh(ham[0], overlap[0])
    start = np.zeros(total)
    start[:size] = vectors[:, 0]

    def state(field):
        # follow the bound state: largest overlap with the field-free one
        e, c = eigh(h_all + field * x_all, s_all)
        k = np.argmax(np.abs(start @ s_all @ c))
        return e[k] - levels[0], c[:, k] @ x_all @ c[:, k]
    return state


def extrapolate(state, field):
    (e1, x1), (e2, x2) = state(field), state(2 * field)
    q1, q2 = -2 * e1 / field**2, -2 * e2 / (2 * field)**2
    d1, d2 = -x1 / field, -x2 / (2 * field)
    quartic = -(q2 - q1) / (6 * field**2)
    return (4 * q1 - q2) / 3, (4 * d1 - d2) / 3, quartic


e_c, alpha_matrix, r2_c, p_c = linear_response(coulomb, 2.0)
assert abs(e_c + 2) < 1e-8 and abs(alpha_matrix - ALPHA) < 1e-8
assert abs(r2_c - 3 / 8) < 1e-8 and abs(p_c + 2 / 9) < 1e-6
alpha_energy, alpha_dipole, quartic_c = extrapolate(field_solver(coulomb, 2.0), 0.02)
assert abs(alpha_energy - ALPHA) < 5e-6      # sixth-order remainder
assert abs(alpha_dipole - ALPHA) < 2e-5      # same remainder, larger weight

# ---------- sum over all discrete and continuum states with m = 1 ----------


def laplace_integral(a, k):
    # integral of r^3 exp(-(2+k) r) 1F1(a, 3, 2 k r) over r from 0 to infinity
    z = 2 * k / (2 + k)
    return 6 / (2 + k)**4 * (1 - z)**(-1 - a) * (1 - (3 - a) * z / 3)


def discrete_dipole(n):
    k = 1 / (n + 0.5)
    norm2 = 4 * (2 * n + 1) / (n * (n + 1) * (2 * k)**4)
    return 4 / np.sqrt(2) * laplace_integral(1 - n, k) / np.sqrt(norm2)


def continuum_strength(k):
    eta = 1 / k
    gamma2 = (0.25 + eta**2) * 2 * np.pi / (1 + np.exp(-2 * np.pi * eta))
    norm2 = 2 / np.pi * (2 * k)**3 * gamma2 / 16
    return 8 * norm2 * abs(laplace_integral(1.5 + 1j * eta, 1j * k))**2


# direct quadrature check of one discrete dipole element (third m = 1 level)
k3 = 1 / 3.5
rad3 = r * np.exp(-k3 * r) * eval_genlaguerre(2, 2, 2 * k3 * r)
direct3 = np.sum(w * 4 * np.exp(-2 * r) * r * rad3) / np.sqrt(2 * np.sum(w * rad3**2))
assert abs(abs(direct3) - abs(discrete_dipole(3.0))) < 1e-7

n_all = np.arange(1, 20001, dtype=float)
d2 = discrete_dipole(n_all)**2
terms = 2 * d2 / (2 - 0.5 / (n_all + 0.5)**2)
alpha_discrete = terms.sum()


def continuum_integral(function):
    return (quad(function, 1e-6, 2, epsabs=1e-11, limit=200)[0]
            + quad(function, 2, np.inf, epsabs=1e-11, limit=200)[0])


alpha_continuum = continuum_integral(
    lambda k: 2 * continuum_strength(k) / (2 + k**2 / 2))
assert abs(d2.sum() + continuum_integral(continuum_strength) - 3 / 16) < 1e-6
assert abs(alpha_discrete + alpha_continuum - ALPHA) < 1e-6

# ---------- polarizable sheet: potential, contact limit, response ----------
for distance in (0.2, 1.0, 4.0):
    smeared = quad(lambda t: np.exp(-t) / np.hypot(distance, 0.8 * t), 0, np.inf)[0]
    assert abs(sheet(0.8)(distance) + smeared) < 1e-7
rho_table = [0.001, 0.01, 0.1]
table = [linear_response(sheet(x), 2.0) for x in rho_table]
contact_ratio = (table[0][0] + 2) / (16 * rho_table[0])
assert abs(contact_ratio - 1) < 0.1          # next order is rho*log(rho), a few percent
assert abs(table[0][1] / ALPHA - 1) < 0.05   # first-order change in rho
assert ALPHA < table[0][1] < table[1][1] < table[2][1]

# ---------- worked example: rough values for WSe2 encapsulated in hBN ----------
mass, kappa, sheet_length, field_mv, temperature = 0.20, 4.5, 4.5, 0.1, 300.0
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9


def scales(kap):
    length, energy = kap * bohr / mass, hartree * mass / kap**2
    field_unit = 10 * energy / length        # 1 V/nm = 10 MV/cm
    return length, energy, field_unit, 1e3 * energy / field_unit**2


length, energy, field_unit, alpha_unit = scales(kappa)
si_length = (4 * np.pi * const.epsilon_0 * kappa * const.hbar**2
             / (mass * const.m_e * const.e**2)) * 1e9
assert abs(si_length / length - 1) < 1e-7
field = field_mv / field_unit
rho = sheet_length / kappa / length
e_k, alpha_k, r2_k, p_k = linear_response(sheet(rho), 1.3)
coarse = linear_response(sheet(rho), 1.3, 16)
assert abs(coarse[1] / alpha_k - 1) < 1e-3
state_k = field_solver(sheet(rho), 1.3)
alpha_k_field = extrapolate(state_k, 0.005)[0]
assert abs(alpha_k_field / alpha_k - 1) < 2e-3
full_shift = state_k(field)[0] * energy * 1e3
quadratic_shift = -0.5 * alpha_k * field**2 * energy * 1e3
assert abs(full_shift / quadratic_shift - 1) < 0.2


def tunnel_exponent(potential, level, f):
    # twice the barrier action along the straight downhill line;
    # the zero-point motion across this line is left out, so exp(-S) is a rough estimate
    d = np.linspace(1e-6, 1.1 * abs(level) / f, 200001)
    height = np.maximum(potential(d) - f * d - level, 0)
    return 2 * np.sum(np.sqrt(2 * height)) * (d[1] - d[0])


triangle = tunnel_exponent(lambda d: 0 * d, e_k, field)
assert abs(triangle / (2 * (-2 * e_k)**1.5 / (3 * field)) - 1) < 1e-3
exponent_c = tunnel_exponent(coulomb, -2.0, field)
exponent_k = tunnel_exponent(sheet(rho), e_k, field)
spread = []
for kap in (4.0, 5.0):
    a_len, _, _, unit = scales(kap)
    spread.append(linear_response(sheet(sheet_length / kap / a_len), 1.3)[1] * unit)
thermal = const.k * temperature / const.e * 1e3
crowding = 1e14 / (np.pi * r2_k * length**2)

print("IDEAL TWO-DIMENSIONAL HYDROGEN (effective atomic units)")
print(f"ground-state energy: {e_c:.6f} Ha*")
print(f"lowest m=1 level: {p_c:.6f} Ha*")
print(f"<r^2>, <r^3>: {float(moment(2)):.4f} a*^2, {float(moment(3)):.4f} a*^3")
print(f"second-order energy coefficient: {second_order} = {float(second_order):.8f}")
print(f"alpha, exact integration: {-2 * second_order} = {float(-2 * second_order):.8f}")
print(f"alpha, matrix Sternheimer: {alpha_matrix:.8f}")
print(f"alpha, finite-field energy: {alpha_energy:.8f}")
print(f"alpha, finite-field dipole: {alpha_dipole:.8f}")
print(f"coefficient of F^4 in the energy, finite-difference estimate: {quartic_c:.5f}")
print(f"alpha from lowest m=1 level alone: {terms[0]:.6f}")
print(f"alpha from all discrete levels: {alpha_discrete:.6f}")
print(f"alpha from the continuum: {alpha_continuum:.6f}")
print(f"alpha, discrete + continuum: {alpha_discrete + alpha_continuum:.8f}")
print(f"continuum share of alpha: {100 * alpha_continuum / ALPHA:.2f} %")
print("SHEET SCREENING, UNIVERSAL TABLE")
for x, row in zip(rho_table, table):
    print(f"rho/a* = {x:.3f}: E0 = {row[0]:.4f} Ha*, alpha/(21/128) = {row[1] / ALPHA:.3f}")
print(f"energy rise / (16 rho) at rho = 0.001 a*: {contact_ratio:.3f}")
print("EXAMPLE: ROUGH VALUES FOR WSe2 IN hBN")
print(f"reduced mass: {mass:.2f} m0; kappa: {kappa:.1f}")
print(f"sheet screening length: {sheet_length:.1f} nm")
print(f"field: {field_mv:.2f} MV/cm; temperature: {temperature:.0f} K")
print(f"a*: {length:.3f} nm; Ha*: {energy:.4f} eV")
print(f"field unit: {field_unit:.3f} MV/cm; reduced field F: {field:.4f}")
print(f"polarizability unit: {alpha_unit:.2f} meV/(MV/cm)^2")
print("Ideal Coulomb model:")
print(f"binding energy: {-e_c * energy:.3f} eV")
print(f"rms electron-hole distance: {np.sqrt(r2_c) * length:.3f} nm")
print(f"alpha: {ALPHA * alpha_unit:.3f} meV/(MV/cm)^2"
      f" = {ALPHA * alpha_unit / 10:.4f} e nm^2/V")
print(f"quadratic Stark shift: {-0.5 * ALPHA * field**2 * energy * 1e3:.4f} meV")
print(f"tunnelling exponent, straight-line estimate: {exponent_c:.1f}")
print("Rytova-Keldysh model:")
print(f"rho: {rho * length:.3f} nm; rho/a*: {rho:.3f}")
print(f"binding energy: {-e_k * energy:.3f} eV")
print(f"1s to lowest m=1 gap: {(p_k - e_k) * energy:.3f} eV")
print(f"rms electron-hole distance: {np.sqrt(r2_k) * length:.3f} nm")
print(f"alpha: {alpha_k:.3f} effective a.u. = {alpha_k * alpha_unit:.1f} meV/(MV/cm)^2")
print(f"alpha: {alpha_k * alpha_unit / 10:.2f} e nm^2/V")
print(f"alpha relative to the ideal model: {alpha_k / ALPHA:.2f}")
print(f"quadratic Stark shift: {quadratic_shift:.3f} meV")
print(f"full finite-basis Stark shift: {full_shift:.3f} meV")
print(f"tunnelling exponent, straight-line estimate: {exponent_k:.1f}; factor exp(-S): {np.exp(-exponent_k):.1e}")
print(f"alpha for kappa = 4.0: {spread[0]:.1f} meV/(MV/cm)^2")
print(f"alpha for kappa = 5.0: {spread[1]:.1f} meV/(MV/cm)^2")
print(f"thermal energy: {thermal:.1f} meV")
print(f"crowding density 1/(pi <r^2>): {crowding:.1e} cm^-2")
print("all tests passed")
```

Output:

```
IDEAL TWO-DIMENSIONAL HYDROGEN (effective atomic units)
ground-state energy: -2.000000 Ha*
lowest m=1 level: -0.222222 Ha*
<r^2>, <r^3>: 0.3750 a*^2, 0.3750 a*^3
second-order energy coefficient: -21/256 = -0.08203125
alpha, exact integration: 21/128 = 0.16406250
alpha, matrix Sternheimer: 0.16406250
alpha, finite-field energy: 0.16406247
alpha, finite-field dipole: 0.16406241
coefficient of F^4 in the energy, finite-difference estimate: -0.02193
alpha from lowest m=1 level alone: 0.066742
alpha from all discrete levels: 0.084835
alpha from the continuum: 0.079227
alpha, discrete + continuum: 0.16406250
continuum share of alpha: 48.29 %
SHEET SCREENING, UNIVERSAL TABLE
rho/a* = 0.001: E0 = -1.9845 Ha*, alpha/(21/128) = 1.021
rho/a* = 0.010: E0 = -1.8701 Ha*, alpha/(21/128) = 1.201
rho/a* = 0.100: E0 = -1.3480 Ha*, alpha/(21/128) = 2.939
energy rise / (16 rho) at rho = 0.001 a*: 0.967
EXAMPLE: ROUGH VALUES FOR WSe2 IN hBN
reduced mass: 0.20 m0; kappa: 4.5
sheet screening length: 4.5 nm
field: 0.10 MV/cm; temperature: 300 K
a*: 1.191 nm; Ha*: 0.2688 eV
field unit: 2.257 MV/cm; reduced field F: 0.0443
polarizability unit: 52.75 meV/(MV/cm)^2
Ideal Coulomb model:
binding energy: 0.538 eV
rms electron-hole distance: 0.729 nm
alpha: 8.654 meV/(MV/cm)^2 = 0.8654 e nm^2/V
quadratic Stark shift: -0.0433 meV
tunnelling exponent, straight-line estimate: 112.1
Rytova-Keldysh model:
rho: 1.000 nm; rho/a*: 0.840
binding energy: 0.161 eV
1s to lowest m=1 gap: 0.113 eV
rms electron-hole distance: 1.680 nm
alpha: 4.272 effective a.u. = 225.4 meV/(MV/cm)^2
alpha: 22.54 e nm^2/V
alpha relative to the ideal model: 26.04
quadratic Stark shift: -1.127 meV
full finite-basis Stark shift: -1.168 meV
tunnelling exponent, straight-line estimate: 9.3; factor exp(-S): 9.1e-05
alpha for kappa = 4.0: 193.9 meV/(MV/cm)^2
alpha for kappa = 5.0: 260.9 meV/(MV/cm)^2
thermal energy: 25.9 meV
crowding density 1/(pi <r^2>): 1.1e+13 cm^-2
all tests passed
```
